# The average of the Breit-level recoil operator in Dirac–Coulomb bound states: a numerical check

```python
# Result under test (hbar = c = m = 1, a = Z*alpha, V = -a/r, n = r/|r|):
#   for a bound eigenstate psi of H = alpha.p + beta + V with energy E,
#   < p^2 + V alpha.p + V (alpha.n)(n.p) > = 1 - E^2, i.e. <H_M> = (m^2-E^2)/(2M).
# psi = (G Omega_kappa, i F Omega_-kappa)/r, gamma = sqrt(kappa^2-a^2), rho = G^2+F^2,
# W = F G' - G F', B = (2 E r + a) W - 2 F G; local form: density D = (1-E^2) rho + B'.
# Road: Cartesian four-spinor, operators by 8th-order finite differences, Gauss
# quadrature (exact for these integrands). Difference error is near 1e-10; TOL = 1e-8.
import numpy as np
import sympy as sp
from math import factorial, gamma as Gam, sqrt, pi, log
from numpy.polynomial import legendre as Leg, polynomial as Pol
from scipy.special import roots_genlaguerre
from scipy.constants import physical_constants as pc, alpha as fine

TOL = 1e-8
# ---- symbolic checks from the radial equations
r, G, F, E, m, a, k = sp.symbols('r G F E m a k')
V = -a/r
Gp = -k*G/r + (E-V+m)*F
Fp = k*F/r - (E-V-m)*G
d = lambda f: sp.diff(f, r) + Gp*sp.diff(f, G) + Fp*sp.diff(f, F)
W = F*Gp - G*Fp
rho, b = G**2+F**2, G**2-F**2
p2 = G*(-d(Gp)+k*(k+1)*G/r**2) + F*(-d(Fp)+k*(k-1)*F/r**2)
D = p2 + V*(W+2*k*F*G/r) + V*W
for expr in (p2 - ((E-V-m)**2*G**2+(E-V+m)**2*F**2-2*m*d(F*G)),
             W+2*k*F*G/r - ((E-V)*rho-m*b),
             D - ((E**2+m**2)*rho-2*m*E*b-a**2*rho/r**2+2*a*k*F*G/r**2-2*m*d(F*G)),
             d(W) - (2*k*F*G-a*rho)/r**2,
             d(r*W) - (E*rho-m*b),
             D - (m**2-E**2)*rho - d((2*E*r+a)*W-2*m*F*G)):
    assert sp.expand(expr) == 0
X = sp.symbols('x y z', positive=True)
R = sp.sqrt(sum(c**2 for c in X))
for i in range(3):
    div = sum(sp.diff(int(i == j)/R + X[i]*X[j]/R**3, X[j]) for j in range(3))
    assert sp.simplify(div) == 0

# ---- numerical spinors
sig = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
ALPHA = np.zeros((3, 4, 4), complex)
ALPHA[:, :2, 2:] = sig
ALPHA[:, 2:, :2] = sig
BETA = np.array([1., 1., -1., -1.])[:, None, None]
C1 = [1/280, -4/105, 1/5, -4/5, 0, 4/5, -1/5, 4/105, -1/280]
C2 = [-1/560, 8/315, -1/5, 8/5, -205/72, 8/5, -1/5, 8/315, -1/560]
ct, wt = Leg.leggauss(8)
ph = 2*pi*(np.arange(12)+0.3)/12
st_ = np.sqrt(1-ct**2)
NVEC = np.array([np.outer(st_, np.cos(ph)).ravel(), np.outer(st_, np.sin(ph)).ravel(),
                 np.repeat(ct, 12)])
WANG = np.repeat(wt, 12)*2*pi/12

def Ylm(l, mm, n):
    q = abs(mm)
    if q > l:
        return np.zeros(n[0].shape, complex)
    c = Leg.legder([0]*l+[1], q)
    y = (sqrt((2*l+1)/(4*pi)*factorial(l-q)/factorial(l+q))*(-1)**q
         * (n[0]+1j*n[1])**q*Leg.legval(n[2], c))
    return y if mm >= 0 else (-1)**q*np.conj(y)

def Omega(kap, mj, n):
    l = -kap-1 if kap < 0 else kap
    up, dn = sqrt((l+mj+.5)/(2*l+1)), sqrt((l-mj+.5)/(2*l+1))
    c = (up, dn) if kap < 0 else (-dn, up)
    return [c[0]*Ylm(l, round(mj-.5), n), c[1]*Ylm(l, round(mj+.5), n)]

class State:
    def __init__(s, n, kap, mj, a):
        s.n, s.k, s.mj, s.a = n, kap, mj, a
        nr = n-abs(kap)
        s.g = sqrt(kap*kap-a*a)
        s.E = 1/sqrt(1+(a/(nr+s.g))**2)
        s.lam = sqrt(1-s.E**2)
        s.N = sqrt((nr+s.g)**2+a*a)
        g, f = [a], [s.g+kap]
        for j in range(1, nr+2):
            rhs = [s.lam*g[-1]+(s.E+1)*f[-1], s.lam*f[-1]-(s.E-1)*g[-1]]
            if j == nr+1:   # the series must terminate
                assert max(map(abs, rhs)) < 1e-10*abs(s.lam*g[-1])
                break
            u = np.linalg.solve([[s.g+j+kap, -a], [a, s.g+j-kap]], rhs)
            g.append(u[0]); f.append(u[1])
        sq = Pol.polyadd(Pol.polymul(g, g), Pol.polymul(f, f))
        nrm = sum(c*Gam(2*s.g+j+1)/(2*s.lam)**(2*s.g+j+1) for j, c in enumerate(sq))
        s.cg, s.cf = np.array(g)/sqrt(nrm), np.array(f)/sqrt(nrm)
    def radial(s, r):
        pre = r**s.g*np.exp(-s.lam*r)
        val = [pre*Pol.polyval(r, c) for c in (s.cg, s.cf)]
        der = [v*(s.g/r-s.lam)+pre*Pol.polyval(r, Pol.polyder(c))
               for v, c in zip(val, (s.cg, s.cf))]
        return val+der
    def psi(s, x):
        r = np.sqrt((x**2).sum(0))
        G, F = s.radial(r)[:2]
        return np.array([G/r*o for o in Omega(s.k, s.mj, x/r)]
                        + [1j*F/r*o for o in Omega(-s.k, s.mj, x/r)])
    def B(s, r):
        G, F, Gd, Fd = s.radial(r)
        return (2*s.E*r+s.a)*(F*Gd-G*Fd)-2*F*G

def densities(bra, ket, r):
    n = np.repeat(NVEC[:, None, :], len(r), 1)
    rr = r[:, None]
    x = n*rr
    h = 0.02*rr/(1+ket.lam*rr)
    psi = ket.psi(x)
    grad, lap = np.zeros((3,)+psi.shape, complex), np.zeros_like(psi)
    for i in range(3):
        for j in range(9):
            y = x.copy(); y[i] += (j-4)*h
            v = psi if j == 4 else ket.psi(y)
            grad[i] += C1[j]*v/h
            lap += C2[j]*v/h**2
    ap = -1j*np.einsum('iab,ibpq->apq', ALPHA, grad)
    nn = -1j*np.einsum('iab,ipq,bpq->apq', ALPHA, n, np.einsum('ipq,ibpq->bpq', n, grad))
    V = -ket.a/rr
    res = np.abs(ap+(BETA+V-ket.E)*psi).max((0, 2))/np.abs((1-V)*psi).max((0, 2))
    assert res.max() < TOL          # the spinor solves the 3D Dirac equation
    br = np.conj(bra.psi(x))
    ops = dict(norm=psi, beta=BETA*psi, p2=-lap, Vap=V*ap, Vnn=V*nn, V=V*psi,
               bV=BETA*V*psi, V2=V*V*psi, sq=(ket.E-V-BETA)**2*psi)
    out = {key: r*r*((br*v).sum(0)@WANG) for key, v in ops.items()}
    out['grad2'] = r*r*((np.abs(grad)**2).sum((0, 1))@WANG)
    out['tot'] = out['p2']+out['Vap']+out['Vnn']
    return out

def integrate(bra, ket, shift=0):
    pw, s = bra.g+ket.g-2+shift, bra.lam+ket.lam
    x, w = roots_genlaguerre(8, pw)
    r, w = x/s, w/(x**pw*np.exp(-x))/s
    den = densities(bra, ket, r)
    return {key: v@w for key, v in den.items()}, den, r, w

def close(x, y, scale):
    assert np.all(np.abs(x-y) < TOL*scale), (x, y)

def check(s, separate=True):
    I, den, r, w = integrate(s, s, 0 if separate else 1)
    G, F, Gd, Fd = s.radial(r)
    W, V, h = F*Gd-G*Fd, -s.a/r, 0.02*r/(1+s.lam*r)
    dB = sum(C1[j]*s.B(r+(j-4)*h) for j in range(9))/h
    sc = np.abs(den['p2'])+np.abs(den['Vap'])+(s.lam**2+s.lam/r)*(G*G+F*F)
    close(den['Vnn'], V*W, sc)
    close(den['Vap'], V*(W+2*s.k*F*G/r), sc)
    close(den['tot'], (1-s.E**2)*(G*G+F*F)+dB, sc)
    close(I['norm'], 1, 1)
    close(I['beta'], s.E, 1)
    close(I['tot'], 1-s.E**2, s.lam**2)
    close(I['tot'], (s.a/s.N)**2, s.lam**2)
    if separate:
        sc = abs(I['p2'])
        close(I['p2'], I['grad2'], sc)
        close(I['p2'], I['sq'], sc)
        close(I['Vap'], s.E*I['V']-I['V2']-I['bV'], sc)
        close(I['Vnn'], s.E*I['V']-I['bV'], sc)
        close(I['V2'], 2*s.a*s.k*((F*G/r**2)@w), sc)
    return {key: v.real for key, v in I.items()}

Z, A = 82, 208
aZ = Z*fine
worst = 0
for av in (0.3, aZ, 0.8):
    for n_, kp, mj in [(1, -1, .5), (2, -1, -.5), (2, 1, .5), (2, -2, 1.5), (2, -2, -.5),
                       (3, 2, .5), (3, -3, -1.5), (4, -1, .5), (4, 3, 2.5)]:
        s = State(n_, kp, mj, av)
        I = check(s)
        worst = max(worst, abs(I['tot']/(1-s.E**2)-1))
        if n_ == 1:
            pole = 2*av**4/(s.g*(2*s.g-1))
            close(I['p2'], av**2+pole, I['p2'])
            close(I['Vap'], -pole, I['p2'])
            close(I['Vnn'], 0, I['p2'])
# weak-coupling expansion; the neglected term is of relative order a^2
for n_, kp in [(2, -1), (2, 1), (3, -1), (3, 2), (3, -3)]:
    c4 = (check(State(n_, kp, .5, 0.05))['tot']-0.05**2/n_**2)/0.05**4
    assert abs(c4-(n_-abs(kp))/(abs(kp)*n_**4)) < 0.1*0.05**2
# off-diagonal elements
s1, s2, p1, s2m = (State(1, -1, .5, aZ), State(2, -1, .5, aZ), State(2, 1, .5, aZ),
                   State(2, -1, -.5, aZ))
for o in (p1, s2m):
    close(integrate(o, s2)[0]['tot'], 0, aZ**2)
I12, I21 = integrate(s1, s2)[0], integrate(s2, s1)[0]
close(I12['Vap']+I12['Vnn'], np.conj(I21['Vap']+I21['Vnn']), aZ**2)
close(I12['tot'], np.conj(I21['tot']), aZ**2)
assert abs(I12['tot']) > 1e-2*aZ**2
# gamma < 1/2: only the summed density is integrable
strong = {q: check(State(q[0], q[1], .5, 0.95), False)['tot']
          for q in [(1, -1), (2, -1), (2, 1), (3, -1)]}
sS = State(1, -1, .5, 0.95)
dn = densities(sS, sS, np.array([1e-5, 2e-5]))
slope = {q: log(abs(dn[q][1]/dn[q][0]))/log(2) for q in ('p2', 'tot')}
assert abs(slope['p2']-(2*sS.g-2)) < 1e-3 and slope['p2'] < -1
assert abs(slope['tot']-(2*sS.g-1)) < 1e-3

# ---- worked example
mc2 = pc['electron mass energy equivalent in MeV'][0]*1e6
Mm = A/pc['electron mass in u'][0]
unit = mc2/(2*Mm)
print(f"Z = {Z}, M = {A} u (round), 1/alpha = {1/fine:.6f}, a = Z alpha = {aZ:.8f}")
print(f"mc^2 = {mc2:.2f} eV, M/m = {Mm:.1f}, m^2c^2/(2M) = {unit:.6f} eV")
print(f"limit a = sqrt(3)/2 = {sqrt(3)/2:.6f} corresponds to Z = {sqrt(3)/2/fine:.2f}")
shift = {}
for name, n_, kp in [('1s', 1, -1), ('2s', 2, -1), ('2p1/2', 2, 1), ('2p3/2', 2, -2)]:
    s = State(n_, kp, .5, aZ)
    I = check(s)
    shift[name] = I['tot']*unit
    t1, t2 = -2*(s.E-1)*unit, -(s.E-1)**2*unit
    close(shift[name], t1+t2, shift[name])
    if name == '2s':
        assert abs(I['Vnn']) > 1e-2*I['tot']   # the (alpha.n)(n.p) term is needed
    print(f"[{name}] gamma = {s.g:.8f}, N = {s.N:.8f}, E = {s.E:.8f} mc^2")
    print(f"  <beta> = {I['beta']:.8f}, <V> = {I['V']:.8f} mc^2, <beta V> = {I['bV']:.8f} mc^2")
    print(f"  <V^2> = {I['V2']:.8f}, <p^2> = {I['p2']:.8f} (m^2 units)")
    print(f"  <V alpha.p> = {I['Vap']:.8f}, <V alpha_r n.p> = {round(I['Vnn'], 8)+0.0:.8f} (m^2 units)")
    print(f"  sum = {I['tot']:.8f}, 1-E^2 = {1-s.E**2:.8f} (m^2 units)")
    print(f"  <H_M> = {shift[name]:.6f} eV, <p^2>/2M alone = {I['p2']*unit:.6f} eV")
    print(f"  -(m/M)(E-m) = {t1:.6f} eV, -(E-m)^2/2M = {t2:.6f} eV")
    print(f"  nonrelativistic m^2 a^2/(2M n^2) = {aZ**2/n_**2*unit:.6f} eV")
print(f"recoil difference 2p3/2 - 2s = {shift['2p3/2']-shift['2s']:.6f} eV")
print(f"|<1s|2M H_M|2s>| = {abs(I12['tot']):.8f} (m^2 units)")
print(f"largest relative deviation, 27 cases, a = 0.3, Z alpha, 0.8: {worst:.1e}")
print(f"a = 0.95: gamma(|kappa|=1) = {sS.g:.6f}")
for q, v in strong.items():
    e = State(q[0], q[1], .5, 0.95).E
    print(f"  n={q[0]} kappa={q[1]}: sum = {v:.8f}, 1-E^2 = {1-e*e:.8f} (m^2 units)")
print(f"  1s small-r power, p^2 density: {slope['p2']:.4f}, 2gamma-2 = {2*sS.g-2:.4f}")
print(f"  1s small-r power, summed density: {slope['tot']:.4f}, 2gamma-1 = {2*sS.g-1:.4f}")
print("ALL CHECKS PASSED")
```

It prints:

```
Z = 82, M = 208 u (round), 1/alpha = 137.035999, a = Z alpha = 0.59838291
mc^2 = 510998.95 eV, M/m = 379160.8, m^2c^2/(2M) = 0.673855 eV
limit a = sqrt(3)/2 = 0.866025 corresponds to Z = 118.68
[1s] gamma = 0.80121027, N = 1.00000000, E = 0.80121027 mc^2
  <beta> = 0.80121027, <V> = -0.44690155 mc^2, <beta V> = -0.35806211 mc^2
  <V^2> = 0.53125184, <p^2> = 0.88931395 (m^2 units)
  <V alpha.p> = -0.53125184, <V alpha_r n.p> = 0.00000000 (m^2 units)
  sum = 0.35806211, 1-E^2 = 0.35806211 (m^2 units)
  <H_M> = 0.241282 eV, <p^2>/2M alone = 0.599269 eV
  -(m/M)(E-m) = 0.267911 eV, -(E-m)^2/2M = -0.026629 eV
  nonrelativistic m^2 a^2/(2M n^2) = 0.241282 eV
[2s] gamma = 0.80121027, N = 1.89800436, E = 0.94900218 mc^2
  <beta> = 0.94900218, <V> = -0.11772933 mc^2, <beta V> = -0.09939487 mc^2
  <V^2> = 0.08652277, <p^2> = 0.21057867 (m^2 units)
  <V alpha.p> = -0.09885329, <V alpha_r n.p> = -0.01233052 (m^2 units)
  sum = 0.09939487, 1-E^2 = 0.09939487 (m^2 units)
  <H_M> = 0.066978 eV, <p^2>/2M alone = 0.141900 eV
  -(m/M)(E-m) = 0.068730 eV, -(E-m)^2/2M = -0.001753 eV
  nonrelativistic m^2 a^2/(2M n^2) = 0.060321 eV
[2p1/2] gamma = 0.80121027, N = 1.89800436, E = 0.94900218 mc^2
  <beta> = 0.94900218, <V> = -0.11772933 mc^2, <beta V> = -0.09939487 mc^2
  <V^2> = 0.02681080, <p^2> = 0.15086671 (m^2 units)
  <V alpha.p> = -0.03914132, <V alpha_r n.p> = -0.01233052 (m^2 units)
  sum = 0.09939487, 1-E^2 = 0.09939487 (m^2 units)
  <H_M> = 0.066978 eV, <p^2>/2M alone = 0.101662 eV
  -(m/M)(E-m) = 0.068730 eV, -(E-m)^2/2M = -0.001753 eV
  nonrelativistic m^2 a^2/(2M n^2) = 0.060321 eV
[2p3/2] gamma = 1.90838620, N = 2.00000000, E = 0.95419310 mc^2
  <beta> = 0.95419310, <V> = -0.09381280 mc^2, <beta V> = -0.08951553 mc^2
  <V^2> = 0.01192528, <p^2> = 0.10144081 (m^2 units)
  <V alpha.p> = -0.01192528, <V alpha_r n.p> = 0.00000000 (m^2 units)
  sum = 0.08951553, 1-E^2 = 0.08951553 (m^2 units)
  <H_M> = 0.060321 eV, <p^2>/2M alone = 0.068356 eV
  -(m/M)(E-m) = 0.061734 eV, -(E-m)^2/2M = -0.001414 eV
  nonrelativistic m^2 a^2/(2M n^2) = 0.060321 eV
recoil difference 2p3/2 - 2s = -0.006657 eV
|<1s|2M H_M|2s>| = 0.15572841 (m^2 units)
largest relative deviation, 27 cases, a = 0.3, Z alpha, 0.8: 2.0e-11
a = 0.95: gamma(|kappa|=1) = 0.312250
  n=1 kappa=-1: sum = 0.90250000, 1-E^2 = 0.90250000 (m^2 units)
  n=2 kappa=-1: sum = 0.34387505, 1-E^2 = 0.34387505 (m^2 units)
  n=2 kappa=1: sum = 0.34387505, 1-E^2 = 0.34387505 (m^2 units)
  n=3 kappa=-1: sum = 0.14442312, 1-E^2 = 0.14442312 (m^2 units)
  1s small-r power, p^2 density: -1.3755, 2gamma-2 = -1.3755
  1s small-r power, summed density: -0.3755, 2gamma-1 = -0.3755
ALL CHECKS PASSED
```
